# Filling of a circular surface pit across an Ehrlich-Schwoebel barrier: verification in Python

```python
# Result under test: a circular pit of radius r, fed from adatom density n_R held
# at radius R on the surrounding upper terrace, receives
#     I = 2 pi D (n_R - n_e) / [ln(R/r) + d/r]      atoms per second,
# D: adatom diffusion coefficient, n_e: density in equilibrium with the pit edge,
# k: edge crossing coefficient (current per length = k (n(r) - n_e)), d = D/k.
# Units inside the program: nm, s, eV, K. Omega is the area per atom.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def resistance(r, R, d):
    return np.log(R / r) + d / r


def fill_integral(r, R, d):
    return 0.5 * r**2 * np.log(R / r) + 0.25 * r**2 + d * r


def radial_current(r, R, D, k, n_R, n_e, F=0.0, N=2000):
    """Finite-volume steady diffusion on the annulus; returns current and n(r)."""
    rho = np.geomspace(r, R, N + 1)
    mid = 0.5 * (rho[1:] + rho[:-1])
    c = 2 * np.pi * D * mid / np.diff(rho)
    edge = 2 * np.pi * r * k
    faces = np.concatenate(([r], mid))
    rhs = F * np.pi * np.diff(faces**2)
    rhs[0] += edge * n_e
    rhs[-1] += c[-1] * n_R
    band = np.zeros((3, N))
    band[0, 1:] = -c[:-1]
    band[1] = c + np.concatenate(([edge], c[:-1]))
    band[2, :-1] = -c[:-1]
    n = solve_banded((1, 1), band, rhs)
    return edge * (n[0] - n_e), n[0]


def hopping_solution(size, p, q, rate, fixed, value):
    """Steady occupancies of a hopping network and net outflow at each site."""
    rows = np.concatenate((p, q, p, q))
    cols = np.concatenate((p, q, q, p))
    data = np.concatenate((rate, rate, -rate, -rate))
    lap = coo_matrix((data, (rows, cols)), shape=(size, size)).tocsr()
    free = np.flatnonzero(~fixed)
    held = np.flatnonzero(fixed)
    occ = value.astype(float).copy()
    sub = lap[free]
    solver = splu(sub[:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    occ[free] = solver.solve(-(sub[:, held] @ occ[held]))
    return occ, lap @ occ


def strip_test(slow, W=4, H=40):
    """Straight close-packed edge; row 0 traps, row H feeds, slow = edge rate/nu.
    Returns d in row spacings, inflow, and occupancy slope per row."""
    j, i = np.divmod(np.arange(W * (H + 1)), W)
    p, q, rate = [], [], []
    for di, dj in ((1, 0), (0, 1), (-1, 1)):
        ok = j + dj <= H
        p.append((j * W + i)[ok])
        q.append(((j + dj) * W + (i + di) % W)[ok])
        rate.append(np.where((j[ok] == 0) & (dj == 1), slow, 1.0))
    fixed = (j == 0) | (j == H)
    occ, out = hopping_solution(W * (H + 1), np.concatenate(p), np.concatenate(q),
                                np.concatenate(rate), fixed, (j == H))
    row_mean = occ.reshape(H + 1, W).mean(axis=1)
    slope, start = np.polyfit(np.arange(1, H + 1), row_mean[1:], 1)
    return start / slope, -out[j == 0].sum(), slope


def hexagon_pit_current(m, R_over_a, slow):
    """Hexagonal pit of half-width m sites in a triangular lattice of hop rate 1."""
    M = int(R_over_a * 2 / np.sqrt(3)) + 3
    i, j = np.meshgrid(np.arange(-M, M + 1), np.arange(-M, M + 1), indexing="ij")
    pit = np.maximum(np.maximum(abs(i), abs(j)), abs(i + j)) <= m
    outer = (i + 0.5 * j)**2 + 0.75 * j**2 >= R_over_a**2
    index = np.arange(i.size).reshape(i.shape)
    p, q, rate = [], [], []
    for di, dj in ((1, 0), (0, 1), (-1, 1)):
        other = np.roll(index, (-di, -dj), axis=(0, 1))
        crosses = pit != pit.ravel()[other]
        p.append(index.ravel())
        q.append(other.ravel())
        rate.append(np.where(crosses, slow, 1.0).ravel())
    fixed = (pit | outer).ravel()
    occ, out = hopping_solution(i.size, np.concatenate(p), np.concatenate(q),
                                np.concatenate(rate), fixed, outer.ravel())
    return -out[pit.ravel()].sum(), int(pit.sum()), int((~fixed).sum())


def offset_conductance(r, R, d, shift, M=30):
    """I/(2 pi D dn) for a pit displaced by shift, by harmonic collocation."""
    phi = np.linspace(0, np.pi, 240)
    x, y = shift + R * np.cos(phi), R * np.sin(phi)
    rho, theta = np.hypot(x, y), np.arctan2(y, x)
    S = R + shift
    one = np.ones_like(phi)
    inner = [one, one * (np.log(r / R) - d / r)]
    outer = [one, np.log(rho / R)]
    for m in range(1, M + 1):
        inner += [(r / S)**m * (1 - m * d / r) * np.cos(m * phi),
                  (1 + m * d / r) * np.cos(m * phi)]
        outer += [(rho / S)**m * np.cos(m * theta),
                  (r / rho)**m * np.cos(m * theta)]
    A = np.vstack((np.array(inner).T, np.array(outer).T))
    b = np.concatenate((0 * one, one))
    return np.linalg.lstsq(A, b, rcond=None)[0][1]


def moving_edge_delay(eps, r0=0.3, r1=0.1, R=1.0, d=0.2, N=150):
    """Full time-dependent diffusion with moving edge (D = 1, n_e = 0), eps = Omega n_R.
    Returns the relative excess of the filling time over the quasi-steady time."""
    k = 1.0 / d
    x = np.linspace(0, 1, N + 1)

    def rhs(t, state):
        v, r = np.append(state[:-1], 1.0), state[-1]
        h = (R - r) / N
        rho = r + x * (R - r)
        speed = -eps * k * v[0]
        grad = np.empty(N)
        grad[0] = k * v[0] * (1 + eps * v[0])
        grad[1:] = (v[2:] - v[:-2]) / (2 * h)
        flux = 0.5 * (rho[1:] + rho[:-1]) * np.diff(v) / h
        lap = np.empty(N)
        lap[0] = 2 * (v[1] - v[0]) / h**2 - 2 * grad[0] / h + grad[0] / r
        lap[1:] = np.diff(flux) / (h * rho[1:-1])
        return np.append(lap + (1 - x[:-1]) * speed * grad, speed)

    def reached(t, state):
        return state[-1] - r1
    reached.terminal = True
    rho = r0 + x * (R - r0)
    v = 1 - np.log(R / rho) / resistance(r0, R, d)
    quasi = (fill_integral(r0, R, d) - fill_integral(r1, R, d)) / eps
    sol = solve_ivp(rhs, (0, 3 * quasi), np.append(v[:-1], r0), method="BDF",
                    events=reached, rtol=1e-7, atol=1e-9)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0] / quasi - 1


# ---- Example: rough typical values in the regime of Ag(111), annealing at 300 K.
# The model has one adatom site per surface atom; the real surface has two kinds
# of hollow site, which changes D, d and the current for the same hop rate.
T, a, nu0 = 300.0, 0.289, 1.0e12
E_diff, E_step, E_form, gamma = 0.10, 0.10, 0.65, 0.70
E_desorb = 2.2
r, R, shift = 10.0, 50.0, 20.0
kT = constants.k * T / constants.e
Omega = np.sqrt(3) / 2 * a**2
h_row = np.sqrt(3) / 2 * a
nu = nu0 * np.exp(-E_diff / kT)
D = 1.5 * a**2 * nu
slow = np.exp(-E_step / kT)
d = h_row * (1 / slow - 1)
k_edge = D / d
n_inf = np.exp(-E_form / kT) / Omega
g = gamma * Omega / kT
n_R, n_e = n_inf * np.exp(-g / R), n_inf * np.exp(-g / r)
dn = n_R - n_e
res = resistance(r, R, d)
I = 2 * np.pi * D * dn / res
I_free = 2 * np.pi * D * dn / np.log(R / r)

# ---- Test: radial law against finite volumes, over radii and barriers
worst = 0.0
for rr in (1.0, 5.0, 10.0, 30.0):
    for dd in (0.01, 1.0, d, 200.0):
        numeric, rim = radial_current(rr, R, D, D / dd, n_R, 0.3 * n_R)
        law = 2 * np.pi * D * 0.7 * n_R / resistance(rr, R, dd)
        worst = max(worst, abs(numeric / law - 1))
assert worst < 1e-5
I_num, n_rim = radial_current(r, R, D, k_edge, n_R, n_e)
assert abs(I_num / I - 1) < 1e-5

# ---- Test: deposition on the annulus
geom = (R**2 - r**2) / 2 - r**2 * np.log(R / r)
F_equal = 2 * D * dn / geom
I_dep = (2 * np.pi * D * dn + np.pi * F_equal * geom) / res
assert abs(radial_current(r, R, D, k_edge, n_R, n_e, F_equal)[0] / I_dep - 1) < 1e-5

# ---- Test: at fixed density difference, edge speed is least at R/e for any barrier
r_slowest = R / np.e
for dd in (1.0, d, 50.0):
    s = [radial_current(q, R, D, D / dd, 1.0, 0.0)[0] / q
         for q in (0.9 * r_slowest, r_slowest, 1.1 * r_slowest)]
    assert s[1] < s[0] and s[1] < s[2]

# ---- Test: filling time at fixed density difference, from numerical currents
t_fixed = fill_integral(r, R, d) / (Omega * D * dn)
node, weight = np.polynomial.legendre.leggauss(12)
radii = 0.5 * r * (node + 1)
t_num = sum(0.5 * r * w * 2 * np.pi * q
            / (Omega * radial_current(q, R, D, k_edge, dn, 0.0)[0])
            for q, w in zip(radii, weight))
assert abs(t_num / t_fixed - 1) < 1e-3   # log singular slope at zero radius

# ---- Test: D and d from hopping at a straight close-packed edge
for s in (1.0, 0.2, slow):
    d_rows, inflow, slope = strip_test(s)
    assert abs(d_rows - (1 / s - 1)) < 1e-6 * (1 + 1 / s)
    expected = 4 * a * (1.5 * a**2) * slope / (h_row * Omega)
    assert abs(inflow / expected - 1) < 1e-8

# ---- Test: whole law from atomic hops, hexagonal pit of nearly the example's area
m_hex = int(round(np.sqrt(np.pi * r**2 / Omega / 3) - 0.5))
shape_dev = []
for s in (1.0, slow):
    flow, n_pit, n_free = hexagon_pit_current(m_hex, R / a, s)
    r_hex = np.sqrt(n_pit * Omega / np.pi)
    law = 2 * np.pi * (1.5 * a**2 / Omega) / resistance(r_hex, R, h_row * (1 / s - 1))
    shape_dev.append(flow / law - 1)
# a hexagon has about 5 % more edge than the circle of equal area
assert abs(shape_dev[0]) < 0.03 and abs(shape_dev[1]) < 0.05

# ---- Test: delay of the profile behind the moving edge scales with coverage
delay_a, delay_b = moving_edge_delay(0.02), moving_edge_delay(0.01)
assert 0 < delay_b < delay_a < 0.3
assert 0.4 < delay_b / delay_a < 0.6

# ---- Test: curvature term from the edge energy saved by adding one atom
vacancies = np.pi * r**2 / Omega
edge_energy = lambda count: gamma * 2 * np.sqrt(np.pi * Omega * count)
saved = edge_energy(vacancies + 0.5) - edge_energy(vacancies - 0.5)
assert abs(saved / (gamma * Omega / r) - 1) < 1e-5

# ---- Test: displaced-pit solver against the centred law and the barrier-free
# conductance of two eccentric circles
assert abs(offset_conductance(r, R, d, 0.0) * res - 1) < 1e-8
eccentric = 1 / np.arccosh((R**2 + r**2 - shift**2) / (2 * R * r))
assert abs(offset_conductance(r, R, 0.0, shift) / eccentric - 1) < 1e-4
offset_gain = offset_conductance(r, R, d, shift) * res - 1

# ---- Sizes of neglected effects
t_curved = quad(lambda q: (q * np.log(R / q) + d)
                / (Omega * D * (n_R - n_inf * np.exp(-g / q))), 0, r)[0]
R_end = np.sqrt(R**2 + r**2)
retreat = fill_integral(r, R_end, d) / fill_integral(r, R, d) - 1
desorb_length = np.sqrt(D / (1e13 * np.exp(-E_desorb / kT)))
t_free = fill_integral(r, R, 0.0) / (Omega * D * dn)


def d_at(barrier):
    return h_row * (np.exp(barrier / kT) - 1)


print("INPUTS (rough values, Ag(111) regime)")
print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"neighbour distance {a:.3f} nm, row spacing {h_row:.4f} nm")
print(f"area per atom {Omega:.5f} nm2")
print(f"hop prefactor per neighbour {nu0:.1e} 1/s")
print(f"diffusion barrier {E_diff:.2f} eV, extra step barrier {E_step:.2f} eV")
print(f"adatom formation energy {E_form:.2f} eV, edge energy {gamma:.2f} eV/nm")
print(f"pit radius r {r:.0f} nm, feeding radius R {R:.0f} nm")
print("RESULTS")
print(f"D {D:.4e} nm2/s = {D * 1e-14:.4e} cm2/s")
print(f"edge coefficient k {k_edge:.4e} nm/s, length d {d:.3f} nm")
print(f"straight-step density n_inf {n_inf:.4e} 1/nm2")
print(f"curvature length gamma*Omega/kT {g:.4f} nm")
print(f"n_R {n_R:.4e}, n_e {n_e:.4e}, difference {dn:.4e} 1/nm2")
print(f"density on the terrace side of the edge {n_rim:.4e} 1/nm2")
print(f"ln(R/r) {np.log(R / r):.4f}, d/r {d / r:.4f}, sum {res:.4f}")
print(f"current I {I:.4f} atoms/s, without step barrier {I_free:.4f} atoms/s")
print(f"atoms missing in pit {vacancies:.0f}")
for q in (10.0, 5.0, 2.0):
    z = resistance(q, R, d)
    print(f"r {q:.0f} nm, same difference: I {2 * np.pi * D * dn / z:.4f} atoms/s,"
          f" edge speed {3600 * Omega * D * dn / (q * z):.4f} nm/h")
print(f"radius of least edge speed at fixed difference, R/e {r_slowest:.2f} nm")
print(f"filling time, fixed difference {t_fixed / 3600:.2f} h")
print(f"same without step barrier {t_free / 3600:.2f} h")
print("TESTS")
print(f"largest relative error of radial law {worst:.1e}")
print(f"hexagon: {n_pit} pit sites, {n_free} terrace sites, equal-area r {r_hex:.3f} nm")
print(f"hopping current / law - 1: no barrier {100 * shape_dev[0]:.2f} %,"
      f" with barrier {100 * shape_dev[1]:.2f} %")
print(f"moving-edge delay: coverage 0.02 {100 * delay_a:.2f} %,"
      f" coverage 0.01 {100 * delay_b:.2f} %")
print("NEGLECTED EFFECTS")
print(f"filling time with curvature-dependent n_e {t_curved / 3600:.2f} h")
print(f"pit {shift:.0f} nm off centre: current change {100 * offset_gain:.2f} %")
print(f"outer step retreats to {R_end:.2f} nm: time change below {100 * retreat:.2f} %")
print(f"deposition that doubles the current {F_equal * Omega:.2e} layers/s")
print(f"adatom coverage at R {Omega * n_R:.2e}")
print(f"diffusion time R^2/D {R**2 / D:.2e} s")
print(f"mean adatom number on annulus, upper bound {np.pi * (R**2 - r**2) * n_R:.2e}")
print(f"path before desorption ({E_desorb:.1f} eV, 1e13 1/s) {desorb_length:.1e} nm")
print(f"step barrier 0.07 eV: d {d_at(0.07):.2f} nm; 0.13 eV: d {d_at(0.13):.2f} nm")
print(f"0.05 eV in formation energy changes the rate by factor {np.exp(0.05 / kT):.2f}")
print("success")
```

Printed output:

```
INPUTS (rough values, Ag(111) regime)
temperature 300 K, kT 0.02585 eV
neighbour distance 0.289 nm, row spacing 0.2503 nm
area per atom 0.07233 nm2
hop prefactor per neighbour 1.0e+12 1/s
diffusion barrier 0.10 eV, extra step barrier 0.10 eV
adatom formation energy 0.65 eV, edge energy 0.70 eV/nm
pit radius r 10 nm, feeding radius R 50 nm
RESULTS
D 2.6179e+09 nm2/s = 2.6179e-05 cm2/s
edge coefficient k 2.2324e+08 nm/s, length d 11.727 nm
straight-step density n_inf 1.6640e-10 1/nm2
curvature length gamma*Omega/kT 1.9585 nm
n_R 1.6001e-10, n_e 1.3680e-10, difference 2.3205e-11 1/nm2
density on the terrace side of the edge 1.4658e-10 1/nm2
ln(R/r) 1.6094, d/r 1.1727, sum 2.7821
current I 0.1372 atoms/s, without step barrier 0.2372 atoms/s
atoms missing in pit 4343
r 10 nm, same difference: I 0.1372 atoms/s, edge speed 0.5686 nm/h
r 5 nm, same difference: I 0.0821 atoms/s, edge speed 0.6807 nm/h
r 2 nm, same difference: I 0.0420 atoms/s, edge speed 0.8709 nm/h
radius of least edge speed at fixed difference, R/e 18.39 nm
filling time, fixed difference 14.08 h
same without step barrier 6.67 h
TESTS
largest relative error of radial law 3.2e-07
hexagon: 4447 pit sites, 104142 terrace sites, equal-area r 10.119 nm
hopping current / law - 1: no barrier -0.18 %, with barrier 1.71 %
moving-edge delay: coverage 0.02 1.35 %, coverage 0.01 0.67 %
NEGLECTED EFFECTS
filling time with curvature-dependent n_e 7.85 h
pit 20 nm off centre: current change 6.66 %
outer step retreats to 50.99 nm: time change below 0.44 %
deposition that doubles the current 8.46e-06 layers/s
adatom coverage at R 1.16e-11
diffusion time R^2/D 9.55e-07 s
mean adatom number on annulus, upper bound 1.21e-06
path before desorption (2.2 eV, 1e13 1/s) 4.9e+16 nm
step barrier 0.07 eV: d 3.50 nm; 0.13 eV: d 37.97 nm
0.05 eV in formation energy changes the rate by factor 6.92
success
```
